**Q:** I take the gap of an isolated, half-filled Hubbard atom to be a non-perturbative effect. Without interaction there is one level at zero energy, and with it there are two levels a distance $U$ apart. Surely no finite set of diagrams can split a pole, so one needs perturbation theory to infinite order.

**A:** Infinite order of which quantity? The Green's function $G$ and the self-energy $\Sigma$ have separate expansions. Let us fix the model and get both without diagrams first. One orbital has the Hamiltonian

$$H=Un_\uparrow n_\downarrow-\mu(n_\uparrow+n_\downarrow),\qquad \mu=U/2,$$

with no magnetic field. Expanding a product shows that

$$H=U(n_\uparrow-\tfrac12)(n_\downarrow-\tfrac12)-\tfrac U4 .$$

The constant changes no Green's function, and I drop it later. The interaction now contains the deviations $\delta n_\sigma=n_\sigma-\frac12$, so the Hartree shift $U/2$ has been absorbed and cancels $-\mu$. The unperturbed level lies at zero:

$$G_0(i\omega)=\frac1{i\omega},\qquad G^{-1}=G_0^{-1}-\Sigma .$$

Here $\omega=(2n+1)\pi/\beta$ is a fermionic Matsubara frequency, $\beta=1/(k_BT)$ with $T>0$, and $G(\tau)=-\langle T\,d(\tau)d^\dagger(0)\rangle$ for one spin. Energies are in eV, with $\hbar=1$.

**Q:** And the exact Green's function?

**A:** In the first form of $H$, the empty and doubly occupied states have energy $0$, and the two singly occupied states have energy $-U/2$. Thus $Z=2+2e^{\beta U/2}$. The Lehmann formula is

$$G(i\omega)=\frac1Z\sum_{ab}|\langle a|d|b\rangle|^2\,\frac{e^{-\beta E_a}+e^{-\beta E_b}}{i\omega+E_a-E_b}.$$

For spin up, $d$ connects $b=\,\uparrow$ to $a=0$, with $E_a-E_b=U/2$, and $b=\,\uparrow\downarrow$ to $a=\,\downarrow$, with $E_a-E_b=-U/2$. Each weight is $(1+e^{\beta U/2})/Z=\frac12$. Therefore

$$G=\frac12\left[\frac1{i\omega+U/2}+\frac1{i\omega-U/2}\right]=\frac{i\omega}{(i\omega)^2-U^2/4},$$

$$\Sigma=i\omega-\frac1G=i\omega-\frac{(i\omega)^2-U^2/4}{i\omega}=\frac{U^2}{4i\omega}.$$

The poles of $G$ are at $\pm U/2$ at every temperature, and the gap is $U$.

**Q:** That $\Sigma$ is proportional to $U^2$. Does the second-order diagram give the right coefficient, or just the right power?

**A:** We can compute it, sign included. The unperturbed level is half occupied, so for $|\tau|<\beta$

$$G_0(\tau)=-\tfrac12\,\mathrm{sgn}\,\tau .$$

The perturbation series has a factor $(-U)^n/n!$ and $n$ time integrals over $(0,\beta)$. Because $\langle\delta n_\sigma\rangle=0$, a line that starts and ends at the same vertex vanishes: there are no tadpoles. At $n=2$, Wick's theorem gives for the down spin

$$\langle T\,\delta n(t_1)\delta n(t_2)\rangle=-G_0(t_1-t_2)G_0(t_2-t_1)=+\tfrac14,$$

as it must, since $\delta n^2=\frac14$. The connected up-spin part of $-\langle T\,d(\tau)d^\dagger(0)\delta n(t_1)\delta n(t_2)\rangle$ is

$$G_0(\tau-t_1)G_0(t_1-t_2)G_0(t_2)+(t_1\leftrightarrow t_2).$$

Its sign can be checked at $0<t_2<\tau<t_1<\beta$. The two terms are $(+\frac12)(-\frac12)(-\frac12)=+\frac18$ and $(-\frac12)(+\frac12)(-\frac12)=+\frac18$, and the disconnected term is $G_0(\tau)\cdot\frac14=-\frac18$. The total $+\frac18$ agrees with the direct value: the level is filled at $t_2$ and empty at $t_1$, which gives $-\frac12\cdot\frac12\cdot(-\frac12)=+\frac18$. The opposite sign for the connected part would give $-\frac38$.

The two labellings cancel the $1/2!$. Removing the outer lines leaves

$$\Sigma_2(\tau)=-U^2G_0(\tau)^2G_0(-\tau)=-U^2\cdot\tfrac14\cdot\tfrac12=-\frac{U^2}8,\qquad 0<\tau<\beta .$$

Since $e^{i\omega\beta}=-1$, its transform is

$$\Sigma_2(i\omega)=-\frac{U^2}8\int_0^\beta e^{i\omega\tau}d\tau=-\frac{U^2}8\cdot\frac{-2}{i\omega}=\frac{U^2}{4i\omega}.$$

This is the exact self-energy. On the real axis, the poles of $G$ solve $\omega=U^2/(4\omega)$, so $\omega=\pm U/2$. One diagram has split the level.

**Q:** Then where did my infinite order go? A pole cannot split in a finite power series.

**A:** It cannot, and that part of your belief is right for $G$. Dyson's equation turns the one diagram into a geometric series:

$$G=\frac1{i\omega-U^2/(4i\omega)}=\sum_{m=0}^\infty\frac{(U/2)^{2m}}{(i\omega)^{2m+1}} .$$

Any truncation has its only pole at $\omega=0$, with no gap. The infinite sum is needed, but it repeats the same self-energy; no infinite set of self-energy diagrams enters.

The ratio of successive terms has magnitude $(U/2\omega)^2$, so the sum converges for $U<2|\omega|$. At the lowest frequency $\omega_0=\pi k_BT$ this means $U<2\pi k_BT$. Take the round model parameters $U=2$ eV and $k_BT=0.1$ eV. Then $\omega_0=0.3142$ eV, the limit is $0.628$ eV, and the ratio is $(1/0.3142)^2\approx10.1$. The series through $U^0$, $U^2$ and $U^4$ gives

$$\mathrm{Im}\,G(i\omega_0)=-3.18,\quad 29.1,\quad -298\ \text{eV}^{-1},$$

while the exact value is $-0.286$ eV$^{-1}$. In contrast, $\Sigma(i\omega_0)=1/(0.3142\,i)$ eV $=-3.183\,i$ eV comes from one term.

**Q:** Agreement at second order could still be luck. What prevents the fourth-order diagrams from spoiling it?

**A:** Let us sum the whole Wick series. Without the interaction, $n_\sigma$ does not change in time. Hence $\delta n_\sigma$ is $+\frac12$ or $-\frac12$ at all times, with equal probability. For each spin,

$$\Big\langle T\prod_{i=1}^n\delta n_\sigma(t_i)\Big\rangle=\begin{cases}2^{-n},&n\text{ even}\\0,&n\text{ odd.}\end{cases}$$

With $Z$ now taken for $H$ without its constant, and $Z_0=4$,

$$\frac Z{Z_0}=\sum_{n\text{ even}}\frac{(-U)^n}{n!}\,\beta^n\,(2^{-n})^2=\cosh\frac{\beta U}4 .$$

For the numerator of $G(\tau)$, insert $d(\tau)d^\dagger(0)$ for spin up. It requires the level to be empty before time $0$, filled between $0$ and $\tau$, and empty afterwards. The factor $\delta n_\uparrow$ is then $+\frac12$ inside $(0,\tau)$ and $-\frac12$ outside, and the overall weight is $-\frac12$. Each time integral gives

$$\tfrac12\tau-\tfrac12(\beta-\tau)=\tfrac12(2\tau-\beta).$$

The down spin still restricts $n$ to even values and gives $2^{-n}$. Thus

$$G(\tau)\frac Z{Z_0}=-\frac12\sum_{n\text{ even}}\frac{(-U)^n}{n!}\,2^{-n}\left(\frac{2\tau-\beta}2\right)^n=-\frac12\cosh\frac{U(\beta-2\tau)}4,$$

$$G(\tau)=-\frac12\,\frac{\cosh[U(\beta-2\tau)/4]}{\cosh(\beta U/4)} .$$

To transform this, use for any real $a$

$$\int_0^\beta e^{i\omega\tau}e^{a(\beta/2-\tau)}d\tau=e^{a\beta/2}\,\frac{-e^{-a\beta}-1}{i\omega-a}=-\frac{2\cosh(a\beta/2)}{i\omega-a}.$$

Averaging the results for $a$ and $-a$, and multiplying by $-\frac12$, gives

$$-\frac12\int_0^\beta e^{i\omega\tau}\cosh[a(\tfrac\beta2-\tau)]\,d\tau=\cosh\frac{a\beta}2\;\frac{i\omega}{(i\omega)^2-a^2}.\tag{1}$$

With $a=U/2$ this reproduces the exact $G(i\omega)$. The diagrams, all of them, therefore sum to the solution found from the four states.

**Q:** That proves the sum for $G$. I asked about the self-energy.

**A:** At fixed $G_0=1/(i\omega)$, collect the diagrams of $\Sigma$ by powers of $U$. Near $U=0$ the ratio defining $G$ is analytic, because $\cosh(\beta U/4)$ has no zero for $|U|<2\pi/\beta$. Also $G\to G_0\neq0$, so $1/G$ is analytic there too. The order-$n$ irreducible diagrams hence sum to the order-$n$ Taylor term of $\Sigma=G_0^{-1}-G^{-1}$. But this function is $U^2/(4i\omega)$, and Taylor coefficients are unique. The sum at every order above the second is zero.

Small $U$ is used just to identify the coefficients. The terminated series then equals the exact $\Sigma$ at every $U$, including values where the series for $G$ diverges.

**Q:** Are the higher diagrams each zero, or do they cancel?

**A:** They cancel. For odd orders one can see it directly. At order $n$ there are $n$ down-spin lines, all in closed loops. Reverse every one of them. Each $G_0$ changes sign, while the parity of the permutation and the connectivity stay the same. For odd $n$ the diagram changes sign, and its reversed partner cancels it.

The same reversal removes the instantaneous terms at even order, where both outer legs attach to one vertex. There the closed up-spin loops contain $n-1$ lines, an odd number. I leave these terms out of the counts below.

Even orders need more than reversal. At fourth order, twelve irreducible diagrams remain. Three of them are the second-order diagram with a second-order insertion on one of its three lines. The inserted correction to a line is

$$\delta G(i\omega)=G_0\Sigma_2G_0=\frac{U^2}{4(i\omega)^3}.$$

In time it follows from the $U^2$ term of the exact $G(\tau)$, using $\cosh x\approx1+x^2/2$ above and below:

$$\delta G(\tau)=-\frac12\cdot\frac12\cdot\frac{U^2}{16}\left[(\beta-2\tau)^2-\beta^2\right]=\frac{U^2}{16}\tau(\beta-\tau).$$

Antiperiodicity gives $\delta G(-\tau)=-\delta G(\beta-\tau)=-\delta G(\tau)$. Varying the three lines of $\Sigma_2$ in turn,

$$\Sigma_4^{\rm ins}=-U^2\left[2G_0(\tau)G_0(-\tau)\delta G(\tau)+G_0(\tau)^2\delta G(-\tau)\right]$$

$$=-U^2\left[-\tfrac12-\tfrac14\right]\delta G(\tau)=\frac{3U^4}{64}\tau(\beta-\tau).$$

As this is $\frac34U^2\delta G$, its transform is $3U^4/[16(i\omega)^3]$. The other nine diagrams, which correct vertices instead of lines, must sum to the opposite.

**Q:** "Must" rests on the uniqueness argument. Has anyone counted?

**A:** The accompanying program enumerates the diagrams from the Wick rules and integrates every time ordering. In the example, $\beta=10$ eV$^{-1}$. At $\tau=\beta/2$ the three insertion diagrams give

$$\frac{3\cdot2^4}{64}\cdot5^2\ \text{eV}^2=18.75\ \text{eV}^2,$$

and the other nine give $-18.75$ eV$^2$. For comparison, $\Sigma_2(\tau)=-0.5$ eV$^2$. At $i\omega_0$ the two groups are $+96.75\,i$ eV and $-96.75\,i$ eV, about thirty times the magnitude of the answer. The enumeration also finds zero sums at the neighbouring orders:

| Order | Diagrams | Sum of magnitudes at $\beta/2$ (eV²) |
|---|---|---|
| 3 | 2 | 5 |
| 4 | 12 | 75 |
| 5 | 73 | 1083 |
| 6 | 534 | 23333 |

**Q:** Seventy-three is odd. How can those cancel in pairs?

**A:** The pairs are formed with labelled vertices. After the integrated vertices lose their labels, a diagram may be its own reversed partner. Its value then equals minus itself, so it integrates to zero. With an odd count, at least one such diagram must exist.

**Q:** If one diagram is that good, I would improve it by putting the full $G$ on its lines and iterating.

**A:** That breaks the cancellation. Test whether the exact $G$ could solve such a scheme. Let $x=U(\beta-2\tau)/4$ and $C=\cosh(\beta U/4)$, so $G(\tau)=-\cosh x/(2C)$. As this is symmetric about $\beta/2$, $G(-\tau)=-G(\beta-\tau)=-G(\tau)$. With $\cosh^3x=\frac14(\cosh3x+3\cosh x)$,

$$-U^2G(\tau)^2G(-\tau)=U^2G(\tau)^3=-\frac{U^2}{32C^3}(\cosh3x+3\cosh x).$$

Equation (1), with $a=3U/2$ and $a=U/2$, gives

$$\Sigma_{\rm dressed}=\frac{U^2}{16C^3}\left[\frac{\cosh(3\beta U/4)\,i\omega}{(i\omega)^2-9U^2/4}+\frac{3C\,i\omega}{(i\omega)^2-U^2/4}\right].$$

For $k_BT\ll U$, $\cosh(3\beta U/4)/C^3\to4$ and $3C/C^3\to0$. What remains is

$$\Sigma_{\rm dressed}\to\frac{U^2}4\,\frac{i\omega}{(i\omega)^2-9U^2/4},$$

which goes to zero at small $\omega$, where the exact $\Sigma$ diverges. In the example its value at $i\omega_0$ is $-0.035\,i$ eV, against the exact $-3.183\,i$ eV. The exact $G$ is not a solution of the self-consistent second-order equation.

The fourth order already shows the fault. Dressed lines bring in the three insertion diagrams, but not the nine diagrams that cancel them.

**Q:** And if I move the chemical potential? The gap of the atom is still $U$.

**A:** It is, but second order no longer finds it. Let $n$ be the exact occupation per spin and $y=i\omega+\mu$. An electron meets an empty orbital for the other spin with probability $1-n$, at energy $-\mu$, and a filled one with probability $n$, at energy $U-\mu$. So

$$G=\frac{1-n}y+\frac n{y-U}=\frac{y-U(1-n)}{y(y-U)} .$$

Now measure $\Sigma$ from the level $-\mu$, so that it includes the Hartree term:

$$\Sigma=y-\frac1G=\frac{Uny}{y-U(1-n)}=Un+\frac{U^2n(1-n)}{i\omega+\mu-U(1-n)} .$$

For the approximation, start from the self-consistent Hartree level $\xi=Un_0-\mu$, with $n_0=1/(e^{\beta\xi}+1)$. For $0<\tau<\beta$ its lines are $G_0(\tau)=-(1-n_0)e^{-\xi\tau}$ and $G_0(-\tau)=n_0e^{\xi\tau}$. The diagram is

$$-U^2G_0(\tau)^2G_0(-\tau)=-U^2n_0(1-n_0)^2e^{-\xi\tau}=U^2n_0(1-n_0)\,G_0(\tau),$$

with transform $U^2n_0(1-n_0)/(i\omega-\xi)$. The poles obey $(\omega-\xi)^2=U^2n_0(1-n_0)$, so the approximate gap is

$$2U\sqrt{n_0(1-n_0)} .$$

It equals $U$ at $n_0=\frac12$ and is smaller otherwise.

**Q:** How bad is it in numbers?

**A:** Keep $U=2$ eV and $k_BT=0.1$ eV, and set $\mu=1.6$ eV. The Hartree equation gives $n_0=0.746$ and $\xi=2(0.7461)-1.6=-0.108$ eV. The half-gap is $2\sqrt{0.7461\cdot0.2539}=0.8705$ eV. Second order puts the poles at $-0.978$ and $0.763$ eV, with a gap of $1.741$ eV. The exact poles are $-1.6$ and $0.4$ eV, with a gap of $2$ eV.

The exact occupation is $0.505$ per spin, close to half filling, yet the expansion fails. The starting level is the trouble: Hartree theory fills it to $0.746$. Being nearly half filled is not enough; the derivation used $\mu=U/2$.

**Q:** Can I at least carry the cancellation over to a lattice at half filling?

**A:** Not from this argument. It relied on $n_\sigma$ of the site being constant in time without interaction, which made every $\delta n_\sigma$ equal to $\pm\frac12$ throughout. Hopping changes $n_\sigma$, so the sums above no longer apply. What has been shown concerns the isolated atom at $\mu=U/2$: its gap requires Dyson's infinite repetition of one bare second-order self-energy diagram.

## What the check program prints

Only the program's output is given here, without the listing.

```
U = 2.000 eV, kB T = 0.100 eV, beta = 10.000 1/eV
lowest Matsubara frequency w0 = 0.314159 eV
Im Sigma(i w0), exact = -3.183099 eV
Im Sigma(i w0), bare second order = -3.183099 eV
poles of G = -1.000, 1.000 eV
gap = 2.000 eV
Z/Z0 from the Wick series = 74.2099 (no unit)
Im G(i w0), exact = -0.285938 1/eV
Im G(i w0), series through U^0 = -3.1831 1/eV
Im G(i w0), series through U^2 = 29.0684 1/eV
Im G(i w0), series through U^4 = -297.7079 1/eV
Im G(i w0), series through U^6 = 3013.2289 1/eV
Im G(i w0), series through U^8 = -30533.5747 1/eV
series for G(i w0) converges below U = 0.628319 eV
irreducible diagrams with tadpoles removed, at tau = beta/2:
order 2: 1 diagrams, sum = -0.5000 eV^2, sum of magnitudes = 0.5000 eV^2
order 3: 2 diagrams, sum = 0.0000 eV^2, sum of magnitudes = 5.0000 eV^2
order 4: 12 diagrams, sum = 0.0000 eV^2, sum of magnitudes = 75.0000 eV^2
order 5: 73 diagrams, sum = 0.0000 eV^2, sum of magnitudes = 1083.3333 eV^2
order 6: 534 diagrams, sum = 0.0000 eV^2, sum of magnitudes = 23333.3333 eV^2
order 4, 3 diagrams with insertion, tau = beta/2: 18.7500 eV^2
order 4, 9 other diagrams, tau = beta/2: -18.7500 eV^2
order 4, with insertion, Im at i w0 = 96.7546 eV
order 4, others, Im at i w0 = -96.7546 eV
Im Sigma(i w0), second order with exact G lines = -0.034562 eV
contrast case: mu = 1.600 eV
occupation per spin, exact = 0.504537
occupation per spin, Hartree = 0.746103
Hartree level xi = -0.107794 eV
exact poles = -1.6000, 0.4000 eV
second-order poles = -0.9783, 0.7627 eV
exact gap = 2.0000 eV
second-order gap = 1.7410 eV
all assertions hold
```
